# Why fractal aggregates do not settle like solid spheres of equal radius

**Q:** I have a ceria polishing slurry in which some particles have clumped. A typical clump has an outer radius of 1.35 µm. Stokes' law says that settling speed goes as radius squared, so I used the density of ceria and found 24.6 µm/s. The clump is rigid and the liquid inside it moves along with it. Why should it not fall like a solid ball of that radius?

**A:** The square in that law is a quotient of two powers. The driving weight of a solid ball grows as \(R^3\), the drag as \(R\). Your clump may share the second power without sharing the first. Let us treat them separately, starting with the drag.

**Q:** Then please derive the drag as well. I have only ever quoted it.

**A:** Hold a sphere of radius \(R\) fixed in liquid of viscosity \(\eta\) that moves far away with velocity \(U\hat{\mathbf z}\). At low Reynolds number inertia drops out, leaving \(\eta\nabla^2\mathbf u=\nabla p\) and \(\nabla\cdot\mathbf u=0\). With \(\mathbf x\) measured from the centre and \(r=|\mathbf x|\), the solution is

\[
\frac{\mathbf u}{U}=\hat{\mathbf z}-\frac{3R}{4}\left(\frac{\hat{\mathbf z}}{r}+\frac{z\mathbf x}{r^3}\right)-\frac{R^3}{4}\left(\frac{\hat{\mathbf z}}{r^3}-\frac{3z\mathbf x}{r^5}\right),\qquad p=-\frac{3\eta UR}{2}\frac{z}{r^3}.
\]

Check it piece by piece. At \(r=R\) the coefficient of \(\hat{\mathbf z}\) is \(1-\tfrac34-\tfrac14=0\), and that of \(z\mathbf x/R^2\) is \(-\tfrac34+\tfrac34=0\), so the liquid sticks to the surface.

The last bracket equals \(\nabla(z/r^3)\). Since \(z/r^3=-\partial_z(1/r)\) is harmonic, this bracket has zero divergence and zero Laplacian. In the first bracket, \(\nabla\cdot(\hat{\mathbf z}/r)=-z/r^3\) and \(\nabla\cdot(z\mathbf x/r^3)=+z/r^3\), which cancel. For its Laplacian write \(z\mathbf x/r^3=\hat{\mathbf z}/r-\nabla(z/r)\). Because \(\nabla^2(z/r)=2\partial_z(1/r)=-2z/r^3\), the Laplacian of the bracket is \(2\nabla(z/r^3)\). Multiplying by \(-3\eta UR/4\) gives \(\nabla p\), as required.

**Q:** And the force?

**A:** Let \(\mathbf n\) be the outward normal. On a surface where \(\mathbf u=0\), velocity varies only along \(\mathbf n\), and incompressibility then gives \(\mathbf n\cdot\partial_r\mathbf u=0\). The force per area is therefore \(-p\mathbf n+\eta\,\partial_r\mathbf u\). Differentiating at \(r=R\),

\[
\partial_r\mathbf u=\frac{3U}{4R}(\hat{\mathbf z}+n_z\mathbf n)+\frac{3U}{4R}(\hat{\mathbf z}-3n_z\mathbf n)=\frac{3U}{2R}(\hat{\mathbf z}-n_z\mathbf n),
\]

while \(-p\mathbf n=(3\eta U/2R)\,n_z\mathbf n\). The sum is \((3\eta U/2R)\hat{\mathbf z}\), the same at every point of the surface. Multiplying by the area \(4\pi R^2\) gives

\[
F=6\pi\eta RU .
\]

A sphere moving at \(U\) through still liquid feels the same magnitude, opposing its motion.

**Q:** So far that supports me. My clump has radius \(R\), so it has this drag.

**A:** Roughly, yes. Now weigh it. Suppose it contains \(N\) equal solid spheres of radius \(a\), with solid volume \(V_s=N\tfrac43\pi a^3\). Draw an envelope of volume \(V\) around them. The contents weigh \([\rho_sV_s+\rho_f(V-V_s)]g\), where \(\rho_s\) and \(\rho_f\) are the densities of solid and liquid. Buoyancy on the envelope is \(\rho_fVg\). The difference is

\[
W=(\rho_s-\rho_f)V_sg=N\,\tfrac43\pi a^3\,\Delta\rho\,g .
\]

The volume \(V\) has cancelled. Liquid carried in the pores adds no net weight, even if it never leaves them.

**Q:** I see. I gave the pores the density of ceria. But how does \(N\) depend on \(R\)?

**A:** For a fractal cluster,

\[
N=k\left(\frac Ra\right)^D,
\]

with \(k\) a constant and \(D\) the fractal dimension, at most 3. For the drag, define the hydrodynamic radius \(R_h\) as the radius of the solid sphere with the same drag. At steady speed \(W=6\pi\eta R_hU\), so

\[
U=\frac{N\tfrac43\pi a^3\Delta\rho\,g}{6\pi\eta R_h}
=\frac{2\Delta\rho\,g\,a^2}{9\eta}\,\frac{Na}{R_h}
\equiv U_1\frac{Na}{R_h}.
\]

Here \(U_1\) is the speed of one primary sphere, as setting \(N=1\), \(R_h=a\) confirms. This step assumes nothing about how \(R_h\) varies.

I now take "impermeable" to mean \(R_h=\beta R\) with constant \(\beta\): the outside flow sees a sphere whose size is a fixed fraction of the cluster's. Then

\[
\boxed{\,U=U_1\,\frac{k}{\beta}\left(\frac Ra\right)^{D-1}}
\]

The solid sphere has \(U_{\rm solid}=U_1(R/a)^2\), hence

\[
\frac{U}{U_{\rm solid}}=\frac k\beta\left(\frac Ra\right)^{D-3}.
\]

For \(D<3\) the discrepancy grows with size. These comparisons hold \(a\), \(k\), \(\beta\), \(D\), the liquid and the solid fixed.

**Q:** What if I hold the outer radius fixed and make the primary particles finer?

**A:** Since \(U_1\propto a^2\), the law gives \(U\propto a^2a^{1-D}=a^{3-D}\) at fixed \(R\), \(k\), \(\beta\) and \(D\). Finer primaries give a slower cluster for \(D<3\), because less solid occupies the same outline. For \(D=3\) the dependence on \(a\) disappears and the velocity goes as \(R^2\). Your square law is therefore the compact limit, though its coefficient is \(k/\beta\) in place of 1, with \(k\) now the solid fraction.

**Q:** I am uneasy about the drag now. You have convinced me that the cluster is mostly empty. Why should liquid not blow straight through it?

**A:** Consider what would happen if it did. If no particle disturbed the flow at another, the total drag would be \(6\pi\eta aNU\). There is also a ceiling: the drag cannot exceed that of a sphere enclosing the cluster. The ratio of the first to the second is

\[
\frac{6\pi\eta aNU}{6\pi\eta RU}=\frac{Na}{R}=k\left(\frac Ra\right)^{D-1}.
\]

For \(D>1\) it grows without limit. A large cluster cannot have independent particles; they must shield one another.

**Q:** Where does the ceiling come from?

**A:** From dissipation. Let \(\mathbf u_s\) be the Stokes flow around the translating cluster, and let \(\mathbf u_s+\mathbf w\) be any other incompressible flow with the same velocity on the cluster and at infinity. Dissipation is \(2\eta\int e_{ij}e_{ij}\,dV\), with \(e_{ij}\) the strain rate. The cross term between the two parts is

\[
4\eta\int e^{s}_{ij}\,\partial_jw_i\,dV=2\int\sigma^{s}_{ij}\,\partial_jw_i\,dV=2\int\partial_j(\sigma^{s}_{ij}w_i)\,dV=0 .
\]

The pressure part of the stress \(\sigma^s\) contributes nothing because \(\nabla\cdot\mathbf w=0\). The next equality uses \(\partial_j\sigma^s_{ij}=0\), and the result vanishes because \(\mathbf w=0\) on the boundaries. The added flow can thus only increase the dissipation.

Now take the flow around the enclosing sphere and let all liquid inside that sphere move rigidly with it. This is an allowed comparison flow for the cluster, so it dissipates at least as much as the true one. Dissipation equals drag times speed, which proves \(R_h\le R\) for translation without rotation.

**Q:** That gives a ceiling. It does not prove that \(R_h\) stays proportional to \(R\).

**A:** Correct. It gives a lower bound on the speed, \(U\ge U_1k(R/a)^{D-1}\), and shows that shielding is unavoidable for \(D>1\). Proportionality is what the word "impermeable" assumes. We can examine it by computing the drag of definite clusters without assuming any \(\beta\).

Start with one sphere and its six touching neighbours along the axes. Replace each sphere by a copy of the whole motif, with the spacing of the copies tripled, and repeat. Each round multiplies \(N\) by 7 and \(R\) by 3, so \(k=1\) and \(D=\ln7/\ln3=1.771\). The cubic symmetry makes the cluster fall straight down without turning.

**Q:** How do you get the drag of thousands of interacting spheres?

**A:** We need the velocity that a sphere acquires in a surrounding flow \(\mathbf v\). The reciprocal theorem compares two Stokes flows outside the same surface: the velocity of each, integrated against the traction of the other, gives the same number. Take as one flow that of a translating sphere, whose traction is uniform, as we found. Take as the other the disturbance made by a sphere moving at \(\mathbf V\) in \(\mathbf v\), whose surface velocity is \(\mathbf V-\mathbf v\); a spin of the sphere would add a term that averages to zero over the surface. The surrounding flow itself adds no net force, because its stress has zero divergence throughout the region that the sphere fills. The hydrodynamic force is then

\[
\mathbf F_{\rm hyd}=-\frac{3\eta}{2a}\int(\mathbf V-\mathbf v)\,dS=-6\pi\eta a\,(\mathbf V-\langle\mathbf v\rangle),
\]

with \(\langle\mathbf v\rangle\) the average over the surface. An applied force \(\mathbf F\) balances it, so \(\mathbf V=\mathbf F/(6\pi\eta a)+\langle\mathbf v\rangle\).

For \(\mathbf v\) I use the sum of the flows that the other spheres would make in isolation. A sphere pushed by \(\mathbf F\) makes the disturbance found earlier, with \(U=F/(6\pi\eta a)\). Averaging a Stokes flow over a sphere applies \(1+a^2\nabla^2/6\) at its centre; further terms contain \(\nabla^4\mathbf v=0\). Using the Laplacian already calculated, this doubles the \(1/r^3\) part:

\[
\langle\mathbf v\rangle=\frac1{8\pi\eta}\left[\frac{\mathbf F+\hat{\mathbf r}(\hat{\mathbf r}\cdot\mathbf F)}{r}+\frac{2a^2}{3}\,\frac{\mathbf F-3\hat{\mathbf r}(\hat{\mathbf r}\cdot\mathbf F)}{r^3}\right].
\]

This is the Rotne-Prager mobility. Demand that every sphere have the same velocity, solve the linear equations for the forces, and add them up. The total is \(6\pi\eta R_hU\).

**Q:** Using isolated-sphere flows for touching spheres sounds rough.

**A:** It describes each sphere's disturbance by its net force alone, omitting particle torques and the higher moments of the surface traction. Lubrication forces do not arise here, because the spheres of a rigid cluster do not move relative to one another. For two nearly touching spheres moving along their common axis, the Stimson-Jeffery series gives a drag per sphere of 0.645 of the isolated value; this model gives 0.615, which is 4.6% lower than the series. That is the error for one pair. For the clusters of 7, 49 and 343 spheres below, resolving the traction over each sphere's surface raises \(R_h\) by about 4%, 2% and 1%, so the last digits in the table describe the model only.

The clusters give:

| \(R/a\) | \(N\) | \(R_h/R\) | \(U/U_1\) |
|---:|---:|---:|---:|
| 3 | 7 | 0.774 | 3.02 |
| 9 | 49 | 0.703 | 7.74 |
| 27 | 343 | 0.672 | 18.9 |
| 81 | 2401 | 0.657 | 45.1 |

**Q:** The third column is settling down but is not constant.

**A:** And that affects the exponent in a definite way. Between two sizes \(R\) and \(R'\), with hydrodynamic ratios \(\beta\) and \(\beta'\), the relation \(U/U_1=Na/R_h\) gives

\[
\frac{\ln(U'/U)}{\ln(R'/R)}=(D-1)-\frac{\ln(\beta'/\beta)}{\ln(R'/R)} .
\]

A falling \(\beta\) raises the local exponent. From the single sphere upward, the successive values are 1.004, 0.859, 0.812 and 0.792, approaching \(D-1=0.771\). The last differs by 0.02, inside the allowance of 0.06 set for finite size. The solid-sphere exponent of 2 is far away.

A second family has arms two spheres long, so each round multiplies \(N\) by 13 and \(R\) by 5. Here \(D-1=0.594\), and the successive exponents are 0.823, 0.676 and 0.629. The last lies within its finite-size allowance of 0.08. The exponent therefore follows the change in fractal dimension. These calculations support the limiting law in this hydrodynamic model; they do not prove it for every fractal.

**Q:** Can you see the shielding itself?

**A:** Yes, in the forces. In the 2401-particle cluster the central sphere carries 0.11 of the mean drag per sphere, while the outermost tips carry 6.5 times the mean. These shares are less accurate than the total drag: for 343 particles the model gives 0.14 and 3.8, whereas resolving the traction over each surface gives 0.2 to 0.3 for the centre, depending on the resolution, and about 3.4 for the tips. The shielding is plain in both. The inner spheres move through liquid that is already nearly travelling with them. They still contribute their full buoyant weight.

**Q:** Does the same calculation return my square law for a compact body?

**A:** Nearly. For cubes packed on a simple cubic lattice, going from 5 to 10 spheres per edge gives an exponent of 1.935. It was required to lie within 0.12 of 2, since the surface layer matters in such small cubes.

**Q:** And at the other end, \(D=1\)? Your formula says that the velocity stops depending on size.

**A:** There it fails, because \(R_h\) is no longer proportional to \(R\). Take a straight chain falling broadside. To leading order at large distance, a neighbour at distance \(r\) adds \(3a/(4r)\) of \(U_1\), if the forces are equal. Neighbours sit at \(r=2aj\) on both sides of a sphere near the middle, so

\[
\frac{U}{U_1}\approx1+2\sum_{j=1}^{N/2}\frac{3a}{4(2aj)}=1+\frac34\sum_{j=1}^{N/2}\frac1j .
\]

The sum grows as \(\ln N\). Tripling the length should add about \(\tfrac34\ln3=0.824\). The full force calculation for 27, 81 and 243 spheres gives 3.26, 4.08 and 4.92, with steps of 0.829 and 0.832. The velocity keeps rising logarithmically. This is why the power law needs \(D>1\), besides a large \(R/a\).

**Q:** Then let us return to my slurry. My primary particles have a radius of about 50 nm.

**A:** That makes \(R/a=27\), so the 343-particle cluster can serve as a first model of your clump. Take a solid density of 7.2 g/cm³, a liquid density of 1.0 g/cm³, a viscosity of 1.0 mPa s and a temperature of 298 K. (Pure water at 298 K has about 0.89 mPa s, which would raise every settling speed here by 12%.) For one primary sphere,

\[
U_1=\frac{2(6200)(9.81)(50\times10^{-9})^2}{9(1.0\times10^{-3})}\ \text{m/s}=0.0338\ \text{µm/s}.
\]

The cluster's speed is

\[
U=0.0338\times18.9\approx0.64\ \text{µm/s},
\]

or about 2.3 mm/h. Your solid sphere has \(0.0338\times27^2=24.6\) µm/s, which is 39 times faster. Solid fills only 1.7% of the sphere of radius \(R\), which by itself would reduce the speed by a factor of 57. The smaller hydrodynamic radius, \(0.67R\), gives part of that back.

**Q:** What if I do not know \(R_h\)?

**A:** Setting \(R_h=R\) gives \(0.0338\times343/27=0.43\) µm/s. For this cluster that is about a third below the computed speed, but far closer than the solid-sphere value.

The trend matters too. Growing the cluster from \(27a\) to \(81a\) multiplies its computed speed by \(45.1/18.9=2.4\). The square law would predict 9.

**Q:** Suppose a sizing instrument works backwards, from settling speed to radius. What would I read?

**A:** If the analysis assumes solid ceria spheres, it solves \(U=U_1(R_{\rm app}/a)^2\) for an apparent radius. Inserting \(U=U_1Na/R_h\) gives

\[
R_{\rm app}=a\sqrt{\frac{Na}{R_h}}=50\sqrt{18.9}\ \text{nm}\approx217\ \text{nm}.
\]

The actual outer radius is 1350 nm. In the scaling regime \(R_{\rm app}\propto R^{(D-1)/2}\), so the reported size also grows too slowly as aggregation proceeds. A small settling radius does not show that wide aggregates are absent.

**Q:** Should I then expect these clumps to take days to clear a 10 cm column?

**A:** In perfectly still liquid the model gives 44 hours, against 1.1 hours for the solid sphere. The first figure need not be a storage time, because slight convection can stir very dilute clusters. Consider a vertical gap of width \(L\) whose walls differ by \(\Delta T\). With \(y\) measured from the middle and \(\alpha\) the thermal expansion coefficient, the upward flow \(v\) obeys

\[
\eta v''=-\rho_fg\alpha\Delta T\,\frac yL,\qquad
v=\frac{\rho_fg\alpha\Delta T}{\eta L}\left(\frac{L^2y}{24}-\frac{y^3}{6}\right),
\]

which vanishes at \(y=\pm L/2\). Setting \(v'=0\) gives \(y=L/\sqrt{12}\), where

\[
v_{\max}=\frac{\rho_fg\alpha\Delta T L^2}{72\sqrt3\,\eta}.
\]

For \(L=1\) cm, \(\Delta T=0.01\) K and \(\alpha=2.6\times10^{-4}\) K⁻¹ this is 20 µm/s, or 32 times the cluster's settling speed. The estimate holds for clusters too sparse to alter the liquid's density. If their solid fills 0.0015% of the volume, they add 0.09 kg/m³, about 36 times the thermal difference of 0.0026 kg/m³. The clear liquid left above them is then lighter and resists mixing.

**Q:** A hundredth of a degree! What else have we left out?

**A:** Crowding, if much of the solid has aggregated. Take 0.15% solids by volume. If 1% of that solid is in clusters like this one, their enclosing spheres occupy 0.09% of the liquid. A rough hindered-settling rule, speed proportional to \((1-\phi)^5\) with \(\phi\) the occupied fraction, gives a slowing of 0.4%. The solid that is still dispersed adds about 0.5%, by making the surrounding liquid slightly more viscous and denser. If all of it is aggregated, \(\phi=0.15\%/0.0174=8.6\%\) and the slowing is roughly a third. Open clusters crowd the liquid at a low solids content.

Brownian motion would spread a settled layer over a height \(k_BT/W=0.38\) µm, where \(k_B\) is Boltzmann's constant. That is tiny beside 10 cm. The Reynolds number is about \(10^{-6}\), so dropping inertia was safe.

**Q:** The particles are charged. Does that hold them up?

**A:** Slightly. Flow at speed \(v\) past a surface of zeta potential \(\zeta\) shears the charged layer and carries a current density of order \(\epsilon\zeta v/a^2\), with \(\epsilon\) the permittivity. In liquid of conductivity \(K\) this sets up a field \(\epsilon\zeta v/(Ka^2)\), which drives an opposing flow \(\epsilon\zeta/\eta\) times as large. For an isolated primary sphere the relative slowing is therefore of order \((\epsilon\zeta)^2/(\eta Ka^2)\). For 40 mV, 100 µS/cm and a relative permittivity of 78 it is about 3%. The estimate treats the charged layer as thin compared with \(a\), which it is not here: for a salt like KCl at this conductivity the Debye length is about 12 nm, nearly a quarter of \(a\). A low-potential calculation that keeps the finite thickness gives about 0.5%, so the 3% is an overestimate. The shielded spheres of a cluster meet much slower liquid, so the cluster as a whole is slowed by less: roughly 0.4% when the thin-layer figure is added to the force calculation for 343 spheres, and below 0.1% with the finite-layer figure.

**Q:** How close is all this to a real ceria slurry?

**A:** The density and the primary size are rough typical values, and \(D=1.77\) is close to the rough value of 1.8 for rapid aggregation. Slower aggregation tends to give denser clusters, which fall faster at the same \(R\) and \(a\) if \(k/\beta\) is unchanged. Real aggregates are irregular, can drift sideways or turn, and may restructure, so their \(k\) and \(\beta\) need not match my lattice cluster's. The difference can matter: random aggregates built to follow \(N=1.3(R_g/a)^{1.8}\), with \(R_g\) the root-mean-square distance of the sphere centres from their centroid, hold only about 180 spheres at your outer radius. In the same hydrodynamic model they fall at about 0.45 µm/s instead of 0.64 µm/s. In a storage vessel the liquid may not be still, and the convection estimate shows that very dilute clusters can then be carried more than ten times faster than they settle. The numerical output below gives the remaining values.

**Q:** So my mistake was to use one radius for two jobs. For clusters like these it gives the drag to within a factor of about two, but it does not tell me how much ceria is there.

**A:** Yes. To predict the speed you need that second piece of information: the volume of solid in the clump. If you cannot measure it directly, the primary radius gives it, together with either the particle number or \(D\) and \(k\).

## Calculated quantities

```
Stokes drag / (pi viscosity R U): 6.000
near-contact pair drag, series: 0.6451, model: 0.6154
model error for that pair: -4.6 %
cluster family with D = 1.7712, D-1 = 0.7712
  R/a=1 N=1 Rh/R=1.0000 U/U1=1.000
  R/a=3 N=7 Rh/R=0.7740 U/U1=3.015
  R/a=9 N=49 Rh/R=0.7032 U/U1=7.742
  R/a=27 N=343 Rh/R=0.6723 U/U1=18.897
  R/a=81 N=2401 Rh/R=0.6574 U/U1=45.088
  local velocity exponents: 1.0044 0.8586 0.8122 0.7916
  largest cluster, drag/mean: center 0.1149, tips 6.52
cluster family with D = 1.5937, D-1 = 0.5937
  R/a=1 N=1 Rh/R=1.0000 U/U1=1.000
  R/a=5 N=13 Rh/R=0.6910 U/U1=3.762
  R/a=25 N=169 Rh/R=0.6050 U/U1=11.174
  R/a=125 N=2197 Rh/R=0.5713 U/U1=30.766
  local velocity exponents: 0.8233 0.6764 0.6293
compact cubes, 5 to 10 spheres per edge, exponent: 1.935
chains N=27,81,243, broadside U/U1: 3.255 4.084 4.916
chain steps: 0.829, 0.832; (3/4)ln3 = 0.824
primary radius: 50 nm; depth: 10 cm
densities: solid 7.2, water 1.0 g/cm3
viscosity: 1.0 mPa s; temperature: 298 K
cluster: N = 343, R = 1.35 um, Rh = 0.908 um
solid fraction inside radius R: 1.74 %
single primary sphere speed U1: 0.0338 um/s
cluster speed, computed Rh: 0.638 um/s
cluster speed, estimate Rh = R: 0.429 um/s
solid sphere of radius R: 24.62 um/s
solid speed / cluster speed: 38.6
time to fall the depth, cluster: 43.5 h
time to fall the depth, solid: 1.13 h
radius reported by solid-sphere law: 217 nm
convection: gap 1 cm, difference 0.01 K, expansion 2.6e-04 /K
  peak speed: 20.4 um/s = 32 x cluster speed
total solids: 0.15 vol%
  1 % aggregated: occupied 0.09 vol%, slowing 0.4 %
  100 % aggregated: occupied 8.61 vol%, slowing 36.2 %
sedimentation length kT/weight: 0.377 um
Reynolds number: 8.6e-07
zeta 40 mV, conductivity 100 uS/cm, rel. permittivity 78
  electrokinetic slowing, order of magnitude: 3.1 %
```
